# Extra cycles needed to clear B₂O₃ once a WO₃ film is used up

**Question**

I am modelling thermal atomic layer etching of a WO₃ film on an inert oxide. Each cycle has two exposures:

1. BCl₃ converts the top of the WO₃ into B₂O₃. This exposure raises the square of the B₂O₃ thickness by a fixed amount $K$.
2. HF removes a thickness $r$ of B₂O₃, or all of it if less than $r$ is there.

In my model the HF step does not catch up with the conversion, so some B₂O₃ is left at the end of every cycle. At some point the WO₃ runs out and the inert oxide lies under a residual layer of B₂O₃. How many more cycles do I have to run to clear it, and which premises does that number rest on?

---

**Answer**

Let $y$ be the B₂O₃ thickness left *after* the HF exposure in the steady state. Suppose that the WO₃ runs out just as a full BCl₃ exposure ends, and count the cycles that follow the cycle in which this happens. Their number is

$$N=\left\lceil \frac{y}{r}\right\rceil=\left\lceil \frac{K-r^2}{2r^2}\right\rceil ,\qquad y=\frac{K-r^2}{2r}\quad (K>r^2).$$

Here $\lceil x\rceil$ is the smallest integer not below $x$. For $K\le r^2$ the HF exposure clears the layer in every cycle, so $y=0$ and $N=0$. The last expression for $N$ covers this case too, because its argument then lies between $-1/2$ and $0$.

## The model

The net reactions are taken to be

$$\mathrm{WO_3+2\,BCl_3\to B_2O_3+WCl_6},\qquad \mathrm{B_2O_3+6\,HF\to 2\,BF_3+3\,H_2O},$$

with every product except B₂O₃ leaving as a gas. HF is taken to attack B₂O₃ alone. The inert oxide reacts with neither BCl₃ nor HF, so no B₂O₃ forms once the WO₃ is gone. All layers are flat and uniform, and $K$, $r$ and $y$ refer to thicknesses of B₂O₃, not of WO₃.

For numbers I use a model film with assumed values $K=$ 2.0 nm² and $r=$ 0.4 nm. They give $y=$ 2.3 nm, $y/r=$ 5.75 and $N=$ 6. These are results of the model, not measured properties of WO₃ or B₂O₃.

## Route 1: iterate the cycle, then subtract

This route follows the layer thickness from cycle to cycle, starting with bare WO₃. Take $K>r^2$.

**The recurrence.** Let $y_n$ be the B₂O₃ thickness after the HF exposure of cycle $n$, with $y_0=0$. The BCl₃ exposure of cycle $n$ takes the thickness from $y_{n-1}$ to $\sqrt{y_{n-1}^2+K}$. This is at least $\sqrt K$ and therefore larger than $r$, so HF removes the full $r$:

$$y_n=\sqrt{y_{n-1}^2+K}-r .$$

**The steady state.** A thickness $y$ that repeats itself obeys $y+r=\sqrt{y^2+K}$. Both sides are positive, so squaring loses and adds no solution:

$$y^2+2ry+r^2=y^2+K\quad\Longrightarrow\quad y=\frac{K-r^2}{2r}.$$

**The approach to it.** Subtract the recurrence from the steady-state condition and rationalise the difference of the roots:

$$y-y_n=(y-y_{n-1})\,\frac{y+y_{n-1}}{\sqrt{y^2+K}+\sqrt{y_{n-1}^2+K}} .$$

The fraction is positive. Since $y_0<y$, it follows by induction that every $y_n$ stays below $y$. In the denominator the first root equals $y+r$ and the second exceeds $y_{n-1}$. With $u=y+y_{n-1}$ the fraction is thus smaller than $u/(u+r)$. That bound increases with $u$, and $u\le 2y$, so

$$\frac{y+y_{n-1}}{\sqrt{y^2+K}+\sqrt{y_{n-1}^2+K}}<\frac{2y}{2y+r}=1-\frac{r^2}{K}.$$

Repeated use of this bound gives

$$0<y-y_n<y\left(1-\frac{r^2}{K}\right)^n\qquad(n\ge1),$$

and the layer converges to the steady state from below.

**The clearing.** Let the WO₃ run out at the end of a full BCl₃ exposure in the steady state. The HF exposure of that same cycle leaves $L_0=y$. In each later cycle BCl₃ finds nothing to convert, and HF gives

$$L_j=\max(L_{j-1}-r,\,0).$$

By induction $L_j=\max(y-jr,\,0)$. This vanishes exactly when $j\ge y/r$, and the smallest such integer is

$$N=\left\lceil\frac{y}{r}\right\rceil=\left\lceil\frac{K-r^2}{2r^2}\right\rceil .$$

For the model film the thicknesses are:

| Cycles after the WO₃ ran out | B₂O₃ left (nm) |
|---|---|
| 0 | 2.3 |
| 1 | 1.9 |
| 2 | 1.5 |
| 3 | 1.1 |
| 4 | 0.7 |
| 5 | 0.3 |
| 6 | 0 |

The last HF exposure removes less than $r$, because less than $r$ is there.

**How many cycles must come first.** The steady state is approached but not reached in a finite number of cycles. The count needs less than that. If the film runs out at the end of a full exposure in cycle $n$, the residue is $y_n$ and the count is $\lceil y_n/r\rceil$. This equals $N$ as soon as $y_n>(N-1)r$. By the bound above it is sufficient that

$$y\left(1-\frac{r^2}{K}\right)^n\le y-(N-1)r .$$

The right-hand side is positive by the definition of $N$, so the condition is met for every large enough $n$. In the model film it is met from $n=$ 25 on.

## Route 2: price the slabs by diffusion and follow a marker

This route uses neither the recurrence nor a formula for $y$. It asks how much BCl₃ exposure it costs to convert material at a given depth, and compares that cost with what one exposure can pay.

**The price of a slab.** Let BCl₃ diffuse through a B₂O₃ layer of thickness $z$ with diffusivity $D$. Its concentration is held at $c$ just inside the outer surface and is zero at the WO₃, where it reacts at once. With a quasi-steady, linear profile the flux is $Dc/z$ by Fick's law. If each BCl₃ molecule consumed yields a B₂O₃ volume $\Omega$, then

$$\frac{dz}{dt}=\frac{\Omega Dc}{z}\quad\Longrightarrow\quad dt=\frac{z\,dz}{\Omega Dc}.$$

For an exposure of length $\tau$ define $K=2\Omega Dc\,\tau$. Growth by $dz$ then uses the fraction $2z\,dz/K$ of one exposure. This $K$ is the same as the one in the question, since integration over a whole exposure raises $z^2$ by $2\Omega Dc\,\tau$.

Now take a slab of B₂O₃ of thickness $r$ whose top lies at depth $s$ below the outer surface while it forms. Measured on a scale on which one full exposure is worth $K$, its price is

$$P(s)=\int_s^{s+r}2z\,dz=2rs+r^2 .$$

The price rises strictly with depth.

**What the last exposure paid for.** Let the process be periodic, with the same layer thickness at the end of every cycle, and again take $K>r^2$. Suppose that an HF exposure found a layer no thicker than $r$. It would clear that layer, and the next BCl₃ exposure would start from bare WO₃ and grow a thickness $\sqrt K>r$. HF would then leave a residue, which contradicts periodicity. So each HF exposure removes the full $r$, and each BCl₃ exposure must form exactly $r$ to replace it.

The exposure that uses up the WO₃ therefore forms one slab of thickness $r$ below a residue of thickness $y$. It spends its full worth on this slab:

$$P(y)=K .$$

**The marker.** Mark the plane where the B₂O₃ meets the inert oxide. After the HF exposure of that cycle, the marked plane lies at depth $y$. Each further HF exposure brings the outer surface closer to it by $r$, until the plane is bare. Hence $m$ further cycles are enough if and only if $mr\ge y$.

Because $P$ is strictly increasing, this inequality between depths is the same as one between prices:

$$mr\ge y\iff P(mr)\ge P(y)\iff (2m+1)\,r^2\ge K .$$

The number of extra cycles is the smallest integer $m\ge 0$ for which the odd number $2m+1$ is at least $K/r^2$. Solved for $m$, the condition reads $m\ge (K-r^2)/(2r^2)$, so

$$N=\left\lceil\frac{K-r^2}{2r^2}\right\rceil .$$

In the model film $K/r^2=$ 12.5. This lies between the successive odd numbers 11 and 13, and the larger one gives $m=$ 6, as in Route 1.

**A consequence for the exposure time.** At fixed $\Omega$, $D$ and $c$, $K$ is proportional to $\tau$. One extra cycle is enough when $K\le 3r^2$. In the model film this is reached by shortening the BCl₃ exposure to a fraction 0.240 of its length. At $K=3r^2$ each cycle in the new steady state still converts a thickness $r$, because $K$ is still larger than $r^2$. The shorter exposure thus leaves the steady etch per cycle unchanged and thins the residue.

## If the WO₃ runs out during an exposure

Let the last WO₃ be enough for a B₂O₃ thickness $\delta$ with $0<\delta\le r$, and let the layer be in the steady state with $K>r^2$ when that exposure starts. The layer grows to $y+\delta$, and the HF exposure of the same cycle takes off up to $r$. The number of later cycles is then

$$N_\delta=\left\lceil\frac{y+\delta}{r}\right\rceil-1 .$$

For $\delta=r$ this is $N$. For smaller $\delta$ it is $N$ if $\delta>Nr-y$ and $N-1$ otherwise. A plan with $N$ extra cycles is therefore sufficient in every case, and at most one of them is superfluous.

To turn a WO₃ thickness $w$ into $\delta$, use $\delta=gw$, where $g$ is the B₂O₃ thickness formed per unit thickness of WO₃ consumed. With an assumed $g=$ 0.8 and an assumed remainder $w=$ 0.1 nm, $\delta=$ 0.080 nm. The threshold $Nr-y$ is 0.10 nm, so 5 extra cycles clear this film.

The starting point of the count matters as well. If you count HF exposures from the moment the WO₃ runs out, the one in that same cycle is included, and the number is one higher than the number of extra cycles.

## What each route assumes

**Both routes** assume that

- HF removes the same thickness $r$ in every cycle, or the whole layer if it is thinner than $r$;
- the inert oxide forms no B₂O₃, and nothing else deposits any;
- $K$ is the same in every cycle until the WO₃ runs out;
- for the formula with $N$, the WO₃ runs out at the end of a full BCl₃ exposure.

**Route 1** also takes the parabolic law as given: one exposure adds $K$ to the square of the thickness. It needs no mechanism behind that law. It starts from bare WO₃ and does not assume a steady state, since it proves that the layer converges to one and gives a number of cycles after which the count is settled.

**Route 2** also assumes the mechanism: quasi-steady Fickian diffusion with constant $D$, a fixed concentration $c$ at the outer surface, and immediate reaction at the WO₃. The parabolic law follows from these. It takes the periodic state as a premise and does not show that the process reaches it.

The clearing itself needs neither the parabolic law nor diffusion. Let $L_0$ be the B₂O₃ thickness left after the HF exposure of the cycle in which the WO₃ runs out, whatever its value. By the first two shared premises $L_j=\max(L_0-jr,\,0)$, so $\lceil L_0/r\rceil$ further cycles clear the layer. The other premises serve to give $L_0=y$ and the value of $y$.